# Single-electron emission by a Lorentzian voltage pulse in a chiral channel, part 2

A voltage pulse $V(t)$ on a contact at $x<0$ drives a chiral channel of non-interacting spinless electrons with velocity $v$ and linear dispersion. Which pulses emit one electron and no hole? Energies are measured from the Fermi level, $\hbar=e=1$, the electron charge is $-e$, and the flux quantum $h/e$ is $2\pi$. The potential energy $U=-eV$ drops abruptly to zero at $x=0$ and multiplies each outgoing wave by $f(t)=e^{-i\varphi(t)}$, with $\dot\varphi=U$ and $\varphi(-\infty)=0$. The transform $p(\varepsilon)=\int\frac{dt}{2\pi}\,f(t)\,e^{i\varepsilon t}$ gives the scattering kernel $S(E',E)=p(E'-E)$; $\tilde p$ is the transform of $f-1$.

At zero temperature, $P_<$ projects on $E<0$ and $G=SP_<S^\dagger$ is the outgoing correlation matrix. If $f\to1$ at both ends, the mean numbers of electrons and holes obey

$$N_e=\int_0^\infty \varepsilon\,|\tilde p(\varepsilon)|^2\,d\varepsilon,\qquad N_h=\int_{-\infty}^0|\varepsilon|\,|\tilde p(\varepsilon)|^2\,d\varepsilon .\tag{4}$$

$$N_e-N_h=\int\varepsilon|\tilde p|^2d\varepsilon=\frac1{2\pi}\int (f^*-1)\,Uf\,dt=\frac1{2\pi}\int U\,dt-\frac{i}{2\pi}\big[f(\infty)-f(-\infty)\big]=\frac{1}{2\pi}\int U\,dt .\tag{5}$$

$$N_e+N_h=\frac{1}{4\pi^2}\iint dt\,dt'\;\frac{|f(t)-f(t')|^2}{(t-t')^2}.\tag{6}$$

For the Lorentzian $U=2\tau/(t^2+\tau^2)$ of half width $\tau$,

$$f(t)=\frac{t+i\tau}{t-i\tau}=1+\frac{2i\tau}{t-i\tau}.\tag{7}$$

$$p(\varepsilon)=\delta(\varepsilon)-2\tau\,e^{-\varepsilon\tau}\,\theta(\varepsilon).\tag{8}$$

$$G=P_<+|\psi\rangle\langle\psi| .\tag{9}$$

Here $\psi(E)=\sqrt{2\tau}\,e^{-E\tau}\theta(E)$, with mean energy $1/(2\tau)$, equal to the Joule energy $(e^2/2h)\int V^2dt$. Conversely, among pulses of flux $h/e$ with finite counts and a differentiable $\tilde p$ at $\varepsilon>0$, only the Lorentzian has no hole.

The counts are observable through noise. A splitter of energy-independent transmission $D$, with an unexcited sea at its other input, has the output matrix $G_{\rm out}=DG+(1-D)P_<$. The variance of the particle number in that output is $\mathrm{Tr}(G_{\rm out}-G_{\rm out}^2)$. With $G^2=G$ and $P_<^2=P_<$,

$$G_{\rm out}-G_{\rm out}^2=(D-D^2)\,G+\big[(1-D)-(1-D)^2\big]P_<-D(1-D)(GP_<+P_<G)=D(1-D)\,(G-P_<)^2 .$$

Expanding the square, $(G-P_<)^2=G(1-P_<)+P_<(1-G)$, whose trace is $N_e+N_h$. The charge variance per pulse at zero temperature is

$$\langle\delta Q^2\rangle=e^2D(1-D)(N_e+N_h).\tag{10}$$

Since $N_e+N_h\ge|N_e-N_h|$, a pulse of flux $h/e$ has a variance of at least $e^2D(1-D)$, and the Lorentzian reaches this bound. For it $G_{\rm out}=P_<+D|\psi\rangle\langle\psi|$ has eigenvalues $0$, $1$ and a single eigenvalue $D$, so the transfer is one Bernoulli trial.

The delta function in (8) and the continuous spectrum can be avoided by repeating the pulse with period $T_0=2\pi/\Omega$. A periodic $f$ connects only energies that differ by multiples of $\Omega$, so the problem separates into discrete ladders. The ladder $E_m=(m+\tfrac12)\Omega$ is also the spectrum of a ring of circumference $vT_0$ with antiperiodic boundary condition, and it is called the ring below. The transform of the single pulse is $\int Ue^{i\omega t}dt=2\pi e^{-|\omega|\tau}$, from the residue $e^{-|\omega|\tau}/i$ of $2\tau e^{i|\omega| t}/[(t-i\tau)(t+i\tau)]$ at $i\tau$ and the evenness of $U$. The Fourier coefficients of the sum over images are these values at $\omega=n\Omega$ divided by $T_0$. With $z=e^{-i\Omega t}$ and $\gamma=e^{-\Omega\tau}$,

$$U_{T_0}(t)=\Omega\Big[1+\sum_{n\ge1}\gamma^n(z^n+z^{-n})\Big]=\frac{\Omega(1-\gamma^2)}{1-2\gamma\cos\Omega t+\gamma^2}=\frac{\Omega\sinh\Omega\tau}{\cosh\Omega\tau-\cos\Omega t}.$$

The middle form comes from summing the two geometric series over the common denominator $(1-\gamma z)(1-\gamma/z)$, and the last from dividing numerator and denominator by $2\gamma$. Up to a constant phase, which cancels in $G$, the phase factor is $f=(\gamma-z)/(1-\gamma z)$. To check, $\dot z=-i\Omega z$ gives $i\dot f/f=\Omega z\,\partial_z\ln f=\Omega[1/(1-\gamma/z)+\gamma z/(1-\gamma z)]$, which expands to the series above. Multiplying $\gamma-z$ by $\sum_k\gamma^kz^k$ gives the coefficients $p_0=\gamma$, $p_n=\gamma^{n+1}-\gamma^{n-1}=-(1-\gamma^2)\gamma^{n-1}$ for $n\ge1$, and $p_n=0$ for $n<0$. For an empty level $m\ge0$ and a filled level $n\le-1$,

$$S_{mn}=p_{m-n}=-\sqrt{1-\gamma^2}\,\gamma^{m}\cdot\sqrt{1-\gamma^2}\,\gamma^{-n-1},$$

again a product of two normalised vectors. The result (9) holds exactly on the ring with $\psi_m=\sqrt{1-\gamma^2}\,\gamma^m$, however much the pulses overlap. The mean index is $(1-\gamma^2)\sum m\gamma^{2m}=\gamma^2/(1-\gamma^2)$, and adding $\tfrac12$ gives $\langle E\rangle=(\Omega/2)(1+\gamma^2)/(1-\gamma^2)=(\Omega/2)\coth\Omega\tau$. For $\Omega\tau\ll1$ this is $(1/2\tau)[1+(\Omega\tau)^2/3]$, which tends to the single-pulse value. For $\Omega\tau\gg1$ the pulses merge into a constant bias $U=\Omega$, $f\to-z$, and every level moves up by one rung.

The claim that the poles are the cause can be probed by changing them. A sum of pulses multiplies the phase factors. For $n$ Lorentzians of the same polarity, with any widths and arrival times, $f=\prod_k(t-t_k+i\tau_k)/(t-t_k-i\tau_k)$ is still analytic and bounded in the lower half-plane, so $N_h=0$, and (5) gives $N_e=n$. The program evaluates (6) for a pulse of half width $\tau$ at $1.5\,\tau$ and one of half width $0.5\,\tau$ at $-2\,\tau$ and finds $N_e+N_h=2.0000000$, which together with $N_e-N_h=2$ leaves no hole.

Keeping the flux at $h/e$ while placing a pole below the axis has the opposite outcome. Two coincident pulses of half width $a$ and one reversed pulse of half width $b$ give

$$f=\Big(\frac{t+ia}{t-ia}\Big)^2\frac{t-ib}{t+ib}.$$

At the lower pole $t=-ib$ the squared factor equals $[\,i(a-b)/(-i(a+b))\,]^2=r^2$ with $r=(b-a)/(b+a)$, and $t-ib=-2ib$, so the residue of $f$ is $R=-2ibr^2$. For $\varepsilon<0$ the contour runs clockwise, $\tilde p=(1/2\pi)(-2\pi i)R\,e^{i\varepsilon(-ib)}=-2br^2e^{\varepsilon b}$, and (4) gives $N_h=4b^2r^4/(2b)^2=r^4$. For $b=a$ the lower pole is cancelled by a zero and the single Lorentzian returns. For $a=\tau$, $b=3\tau$, $r=\tfrac12$ and $N_h=\tfrac1{16}$. The double integral (6), combined with (5), gives $N_h=0.0625$ and $N_e=1.0625$, and the agreement is one of the tests.

A Gaussian pulse of flux $h/e$, $U=(\sqrt{2\pi}/\sigma)\,e^{-t^2/2\sigma^2}$, shows that the absence of poles is not sufficient. Its phase $\varphi=\pi[1+\mathrm{erf}(t/\sigma\sqrt2)]$ is an entire function and so is $f$. The contour argument fails at the large arc. The modulus is $|f|=e^{\mathrm{Im}\,\varphi}$, and for large $|t|$ one integration by parts gives $\varphi\approx\text{const}-\sigma^2U(t)/t$. At $t=x-iy$ the Gaussian has modulus proportional to $e^{(y^2-x^2)/2\sigma^2}$ and phase $xy/\sigma^2$. In the sector $y>|x|$ the modulus grows without limit while the phase turns, so $\mathrm{Im}\,\varphi$ takes arbitrarily large positive values and $f$ is unbounded in the lower half-plane. The converse stated above guarantees $N_h>0$. Its size needs a numerical integral, which gives $N_e=1.0303$ and $N_h=0.0303$. These counts do not depend on $\sigma$, because (6) is unchanged when $t$ and $t'$ are rescaled together. The program tests that the energy integrals (4) differ by one and that their sum equals the double integral, $1.060654$.

On the ring with $\Omega\tau=0.10$ the Gaussian count is $1.060396$, lower than the single-pulse value by about $0.00026$. The sign and order of this shift can be derived. For pulses that do not overlap, $p_n=\Omega\tilde p(n\Omega)$ at $n\neq0$, so the ring count $\sum|n||p_n|^2=\Omega\sum_n|n\Omega|\,|\tilde p(n\Omega)|^2$ is the trapezoidal sum for the integral of $F=|\varepsilon||\tilde p|^2$. On each half-axis the Euler–Maclaurin formula gives a leading error of $-\Omega^2/12$ times the outward slope of $F$ at the origin, which is $|\tilde p(0)|^2$. The total shift is $-(\Omega^2/6)|\tilde p(0)|^2$, negative and of second order in $\Omega$. The program does not evaluate the coefficient.

The Lorentzian shape with a flux that is not an integer multiple of $h/e$ fails more severely. For $U=2q\tau/(t^2+\tau^2)$ the phase factor is the power $q$ of (7). For non-integer $q$ both $i\tau$ and $-i\tau$ are branch points, and $f(\infty)=e^{-2\pi iq}\ne f(-\infty)$. At $\varepsilon\neq0$ the product $\varepsilon p(\varepsilon)$ is still the transform of $Uf=i\dot f$, and as $\varepsilon\to0$ from either side it tends to $(i/2\pi)(e^{-2\pi iq}-1)$, of modulus $|\sin\pi q|/\pi$. The integrands in (4) then behave as $\sin^2(\pi q)/(\pi^2|\varepsilon|)$, and both counts diverge logarithmically at small $|\varepsilon|$. A finite version is a pulse at $-L/2$ followed by the reversed pulse at $+L/2$, which returns $f$ to $1$. For $|\varepsilon|\tau\ll1$ and $L\gg\tau$ each pulse acts as a step in $f$, so

$$\varepsilon\tilde p\approx\frac{i}{2\pi}\big(e^{-2\pi iq}-1\big)\big(e^{-i\varepsilon L/2}-e^{i\varepsilon L/2}\big),\qquad |\varepsilon||\tilde p|^2\approx\frac{\sin^2\pi q}{\pi^2}\,\frac{2(1-\cos\varepsilon L)}{|\varepsilon|}.$$

The factor $1-\cos\varepsilon L$ cuts the integral off below $1/L$ and averages to one above it, and the finite width cuts it off near $1/\tau$. Adding both signs of $\varepsilon$ gives, to leading logarithmic order,

$$N_e+N_h\approx\frac{4}{\pi^2}\sin^2(\pi q)\,\ln\frac L\tau+\text{const}.$$

For $q=0.5$ the double integral gives $1.76651$ at $L=40\tau$ and $2.05369$ at $L=80\tau$. The increase is $0.28719$, against $(4/\pi^2)\ln2=0.28092$ from the logarithmic law, so it lies 2.2 per cent above the law. The law is asymptotic in $L/\tau$, and the correction at finite $L/\tau$ is not derived here. For $q=1$ the pair is rational. Its lower pole is at $L/2-i\tau$, where the factor of the first pulse, centred at $-L/2$, equals $(L-i\tau+i\tau)/(L-i\tau-i\tau)=L/(L-2i\tau)$. As in the case above, $N_h$ is the squared modulus of this factor, and $N_e=N_h$ by (5), so $N_e+N_h=2L^2/(L^2+4\tau^2)$. This is bounded by $2$, one electron and one hole, and at $L=40\tau$ it is $3200/1604=1.99501$, as the double integral confirms.

The abrupt potential drop is also a condition. If the potential is $U(t)u(x)$ with $u$ falling smoothly from $1$ to $0$, an electron that passes $x=0$ at time $s$ follows $x=v(s'-s)$ and accumulates $\varphi(s)=\int ds'\,U(s')\,u(v(s'-s))$. Then $d\varphi/ds=\int ds'\,U(s')\,[-vu'(v(s'-s))]$, a convolution of the pulse with a kernel of unit area whose width is the transit time across the drop. The flux is preserved, the Lorentzian shape in general is not, and the converse then implies holes. The result (9) is approached when the drop is short compared with $v\tau$. The number of holes that a longer drop creates depends on its profile and is not computed here. Curvature of the band or an energy-dependent transmission on the scale $\hbar/\tau$ makes $S$ depend on more than $E'-E$, and with interactions the orbitals no longer evolve independently by $S$, so the argument for (9) does not apply. The derivation does not cover these cases.

Temperature changes the result in a way that can be stated exactly within the model. The Fermi function $n(E)$ falls from $1$ to $0$, so $n(E)=\int d\mu\,w(\mu)\,\theta(\mu-E)$ with $w=-dn/d\mu\ge0$ and $\int w\,d\mu=1$. As an operator, $n=\int d\mu\,w(\mu)P_\mu$, where $P_\mu$ projects on $E<\mu$. The kernel of $S$ depends only on energy differences, so (9) holds for any Fermi level, $SP_\mu S^\dagger=P_\mu+|\psi_\mu\rangle\langle\psi_\mu|$ with $\psi_\mu(E)=\psi(E-\mu)$. By linearity

$$\delta G=SnS^\dagger-n=\int d\mu\;w(\mu)\,|\psi_\mu\rangle\langle\psi_\mu| .\tag{11}$$

The excess is a positive operator of trace one: no level is depleted relative to equilibrium, and one particle is added. It is a mixture, however. For $\mu>\mu'$ the overlap is $2\tau\int_\mu^\infty e^{-(E-\mu)\tau}e^{-(E-\mu')\tau}dE=e^{-(\mu-\mu')\tau}$, so the purity is

$$\mathrm{Tr}\,\delta G^2=\iint d\mu\,d\mu'\,w(\mu)\,w(\mu')\,e^{-2\tau|\mu-\mu'|}.$$

The mean of $|\mu-\mu'|$ follows from writing it as the length of the set of points $u$ lying between $\mu$ and $\mu'$. The probability that a given $u$ lies between them is $2n(u)[1-n(u)]$, and $n(1-n)=k_BT\,w$ for the Fermi function, so $\langle|\mu-\mu'|\rangle=2k_BT$. To first order in $k_BT\tau/\hbar$ the purity is $1-4k_BT\tau/\hbar$, and the convexity of the exponential gives the lower bound $e^{-4k_BT\tau/\hbar}$ at any temperature. The pure single-electron description therefore needs $k_BT\ll\hbar/4\tau$. The purity also governs the noise. On the ring $n-n^2$ has a finite trace that is invariant under $S$, so expanding $\mathrm{Tr}(G-G^2)$ with $G=n+\delta G$ gives $\mathrm{Tr}\,\delta G(1-2n)=\mathrm{Tr}\,\delta G^2$. With both splitter inputs at the same temperature, $G_{\rm out}=n+D\,\delta G$, and the variance in excess of equilibrium is $D\,\mathrm{Tr}\,\delta G(1-2n)-D^2\,\mathrm{Tr}\,\delta G^2=D(1-D)\,\mathrm{Tr}\,\delta G^2$ in units of $e^2$. This last relation is derived here and is not among the program's tests.

For numbers, take the model parameters $\tau=20$ ps, $D=0.5$ and $T=50$ mK. Atomic units are ill suited to these scales, so times are in ps, voltages in µV, energies in µeV and currents in nA. The full width at half maximum is $2\tau=40$ ps and the energy scale is $\hbar/\tau=32.911$ µeV. The peak of $U$ is $2\hbar/\tau$, so the peak voltage has magnitude $2\times32.911=65.82$ µV and is negative for electron emission. A Lorentzian of half width $\tau$ has an area equal to $\pi\tau$ times its peak, so the flux is $\pi\times20\times65.821=4135.7$ µV ps, which is $h/e$. The peak current is $(e^2/h)|V|=e/\pi\tau=2.55$ nA, and its area $\pi\times20\ \text{ps}\times2.5499\ \text{nA}=1.602\times10^{-19}$ C is one elementary charge.

Oscillatory quadrature of $f-1$ gives $\tilde p=-1.213061\,\tau$, $-0.735759\,\tau$ and $-0.270671\,\tau$ at $\varepsilon=0.5$, $1$ and $2$ in units of $\hbar/\tau$, which are $-2e^{-0.5}$, $-2e^{-1}$ and $-2e^{-2}$ times $\tau$. At the corresponding negative energies $|\tilde p|$ is zero to the six decimals printed. The energy integrals of this numerical $\tilde p$ give $N_e=1$ and $N_h=0$ to seven decimals, and the double integral (6) gives $1$ to nine. The mean energy is $0.5\times32.911=16.455$ µeV, which corresponds to $191$ mK, and it equals the Joule energy found by separate quadrature.

On the ring with $\Omega\tau=0.10$, the period is $2\pi\times20/0.10=1256.6$ ps and $\gamma=e^{-0.10}=0.904837$. The matrix $G$ is built from the numerically integrated phase and diagonalised. Its upper block has one eigenvalue equal to $1$ and all others equal to $0$ to nine decimals. The program also tests that the lower block is the identity, that the off-diagonal block vanishes, that the upper block is the projector on $\psi_m$, and that the density of the eigenvector reproduces $U_{T_0}/2\pi$. The mean energy is $0.501666\,\hbar/\tau$, which is $0.05\coth0.10$ and exceeds the single-pulse value by the relative amount $(\Omega\tau)^2/3$, a third of a per cent. Reversed polarity gives $N_e=0$ and $N_h=1$ to seven decimals.

At the splitter, (10) gives $0.5\times0.5\times1=0.2500\,e^2$ for the Lorentzian. The Gaussian of the same full width, $\sigma=\tau/\sqrt{2\ln2}=16.986$ ps, gives $0.25\times1.060396=0.2651\,e^2$ on the ring, 6.0 per cent more than the Lorentzian. A calculation that replaced the Gaussian excitation by one wave function would reproduce the charge and would give $0.2500\,e^2$ for the variance, missing this excess.

At $50$ mK, $k_BT=4.309$ µeV and $k_BT\tau/\hbar=4.309/32.911=0.1309$. The excess still has trace $1$, and the program tests the discrete form of (11) element by element on the ring. The purity is $0.638$ in the continuum and $0.6405$ on the ring, 0.3 per cent higher relative to the continuum value. It respects the lower bound $e^{-4\times0.1309}=0.59$, while the first-order estimate $1-4\times0.1309=0.48$ is too low because $4k_BT\tau/\hbar$ is not small here. The excess partition variance at this temperature is $0.25\times0.638=0.160\,e^2$. Although $50$ mK is about a quarter of the electron's mean energy of $191$ mK, one wave function above a frozen sea does not describe the excitation at this temperature. The single-particle shortcut survives in the form (11): propagate $\psi_\mu$ for each Fermi level $\mu$ and average the excess correlation matrix with the weight $w(\mu)$. The output of the program that produces these numbers is printed below.

## Numbers as computed

```
half width tau = 20.0 ps, FWHM = 40.0 ps
hbar/tau = 32.911 ueV
flux |int V dt| = 4135.67 uV ps
peak |V| = 65.821 uV
peak current = 2.5499 nA
eps = 0.5 hbar/tau: Re p(+eps) = -1.213061 tau, |p(-eps)| = 0.000000 tau
eps = 1.0 hbar/tau: Re p(+eps) = -0.735759 tau, |p(-eps)| = 0.000000 tau
eps = 2.0 hbar/tau: Re p(+eps) = -0.270671 tau, |p(-eps)| = 0.000000 tau
Lorentzian: N_e = 1.0000000, N_h = 0.0000000
Lorentzian: N_e+N_h from double integral = 1.000000000
mean energy = 0.500000 hbar/tau, Joule energy = 0.500000 hbar/tau
mean energy = 16.455 ueV = 191.0 mK
ring: Om*tau = 0.10, gamma = 0.904837, period = 1256.6 ps
ring: top eigenvalue = 1.000000000, largest other = 0.000000000
ring: mean energy = 0.501666 hbar/tau
reversed polarity: N_e = 0.0000000, N_h = 1.0000000
two pulses (width 1 at 1.5, width 0.5 at -2, in tau): N_e+N_h = 2.0000000
2 x width 1 tau minus width 3 tau: N_e = 1.062500, N_h = 0.062500
Gaussian sigma = 16.986 ps: N_e = 1.030327, N_h = 0.030327
Gaussian: N_e+N_h double integral = 1.060654, ring = 1.060396
pair q = 0.5: N_e+N_h = 1.76651 (L = 40 tau), 2.05369 (L = 80 tau)
pair q = 0.5: increase = 0.28719, log law = 0.28092
pair q = 1: N_e+N_h = 1.99501 (L = 40 tau), 1.99875 (L = 80 tau)
D = 0.50: charge variance on ring, Lorentzian = 0.250000 e^2, Gaussian = 0.265099 e^2
T = 50 mK: kT = 4.309 ueV, kT tau/hbar = 0.1309
thermal excess trace = 1.0000000
thermal purity: continuum = 0.6384, ring = 0.6405
```
